\section*{Spiral growth around a hollow core: involute step and arm spacing}

\section{What goes wrong without the core}

A screw dislocation with a point-like core makes a growth step wind into a spiral. If the step obeys the usual curvature law, the only length in the problem is the critical radius $r^*$, so the arm spacing must be a pure number times $r^*$. Apply that to a dislocation whose core is an open pipe of radius $R\gg r^*$, and the spacing comes out independent of $R$. This cannot be right: the end of the step has to travel around the circumference $2\pi R$ before the spiral has turned once. Both the rotation rate and the growth rate would be wrong.

Dropping curvature altogether brings in the core radius, but produces a step with infinite curvature at the wall. The notes below start from that simple case and then repair it.

\section{Setting and signs}

Let $s$ be the arc length along the step, measured outward from the wall, and $\mathbf r$ the position relative to the core centre. The tangent and left normal are
\begin{equation}
\mathbf t=(\cos\psi,\sin\psi),\qquad \mathbf n=(-\sin\psi,\cos\psi),
\end{equation}
and $\kappa=d\psi/ds$. The arm curls counterclockwise going outward, and the spiral turns clockwise at angular speed $\omega>0$. The step advances toward $-\mathbf n$, so $\kappa>0$ means convex toward the advance. The speed along the normal is taken as
\begin{equation}
v=v_0(1-r^*\kappa). \label{law}
\end{equation}
The step is isotropic, neighbouring steps do not compete for adatoms, and the wall neither feeds nor drains the step. The end slides freely on the wall, and the strip of new wall that the growing layer exposes there is assumed to cost no energy. Sliding the end by a small distance changes the step length in proportion to the component of $\mathbf t$ along the wall; for the edge energy to be stationary this component must vanish. The step therefore meets the wall at a right angle.

Two projections of the position are useful:
\begin{equation}
p=\mathbf r\cdot\mathbf t,\qquad Q=-\mathbf r\cdot\mathbf n,\qquad \mathbf r=p\,\mathbf t-Q\,\mathbf n .
\end{equation}
Since $\mathbf r'=\mathbf t$, $\mathbf t'=\kappa\mathbf n$ and $\mathbf n'=-\kappa\mathbf t$,
\begin{align}
p'&=1+\kappa\,\mathbf r\cdot\mathbf n=1-\kappa Q, \label{p}\\
Q'&=-\mathbf t\cdot\mathbf n+\kappa\,\mathbf r\cdot\mathbf t=\kappa p. \label{Q}
\end{align}
At the wall $\mathbf t$ is radial, so $p=R$ and $Q=0$. Clockwise rotation gives the point $(x,y)$ the velocity $\omega(y,-x)$. Its component along $-\mathbf n=(\sin\psi,-\cos\psi)$ is
\begin{equation}
\omega(y\sin\psi+x\cos\psi)=\omega p. \label{rot}
\end{equation}

\section{Simple case: no curvature term}

Set $r^*=0$. Steady rotation requires $\omega p=v_0$ at every point, so $p$ is constant. Its value at the wall is $R$, hence
\begin{equation}
\omega=\frac{v_0}{R}.
\end{equation}
Let $\varphi$ be the angle through which the tangent has turned since the wall. Dividing \eqref{Q} by $\kappa=d\varphi/ds$ gives $dQ/d\varphi=p=R$, so $Q=R\varphi$. From \eqref{p} with $p'=0$ we get $\kappa=1/Q=1/(R\varphi)$, and integrating $ds=d\varphi/\kappa$ gives $s=R\varphi^2/2$. With $\psi=\varphi$ the position is
\begin{equation}
\mathbf r=R\,\mathbf t(\varphi)-R\varphi\,\mathbf n(\varphi)
=R(\cos\varphi+\varphi\sin\varphi,\ \sin\varphi-\varphi\cos\varphi).
\end{equation}
This is the involute of the core circle: the first term is a point on the circle, and the second is a piece of tangent line of length $R\varphi$, like a taut string being unwound.

\subsection*{Spacing of the turns}

Rotate the curve clockwise by $\alpha$. The point with parameter $\varphi+\alpha$ moves to
\begin{equation}
R\,\mathbf t(\varphi)-R(\varphi+\alpha)\,\mathbf n(\varphi).
\end{equation}
It lies on the normal line through the original point $\varphi$, farther out by $R\alpha$, and both curves cross that line at right angles. For $\alpha=2\pi$ the rotated curve is the original one, so successive turns are separated along their common normal by $2\pi R$. As a test, the least distance from the point $\varphi=2$ to the next turn was found numerically as $6.28319\,R$, equal to $2\pi R$ to the digits shown.

The radial spacing is a different quantity. The involute has $r=R\sqrt{1+\varphi^2}$ and polar angle $\theta=\varphi-\arctan\varphi$, so
\begin{equation}
\frac{dr}{d\theta}=\frac{R\varphi/\sqrt{1+\varphi^2}}{\varphi^2/(1+\varphi^2)}
=R\,\frac{\sqrt{1+\varphi^2}}{\varphi}\ \to\ R .
\end{equation}
It exceeds $R$ near the core and tends to $R$ far out. Along the ray through the end of the step the first three gaps are $6.790R$, $6.312R$ and $6.294R$, decreasing toward $2\pi R$.

\section{Why the simple case fails at the wall}

The involute has $\kappa=1/(R\varphi)$, which diverges at its end. For $\varphi<r^*/R$, law \eqref{law} would make the step retreat, however large $R$ is. Curvature is negligible along most of the arm but not at the end, and the end sets the rotation rate.

Keep the curvature term and define $P=v_0/\omega$, a length to be found. Equating \eqref{rot} and \eqref{law},
\begin{equation}
\omega p=v_0(1-r^*\kappa)\quad\Longrightarrow\quad
\kappa=\frac{P-p}{P r^*}. \label{full}
\end{equation}
At the wall $p=R$. A step that is convex there needs $P>R$, so it turns more slowly than $v_0/R$.

Far from the core $\kappa\to0$, so $p\to P$, the value on an involute of a circle of radius $P$, slightly larger than the core. One turn takes $2\pi/\omega$, during which a distant step advances by
\begin{equation}
\frac{2\pi v_0}{\omega}=2\pi P .
\end{equation}
This is the far spacing. What remains is to find $P$.

\section{The layer at the wall}

Put $u=P-p$, so that $\kappa=u/(Pr^*)$ and, at the wall, $u=u_0=P-R$. Equations \eqref{p} and \eqref{Q} become
\begin{equation}
u'=-1+\frac{uQ}{Pr^*},\qquad Q'=\frac{u}{r^*}\left(1-\frac uP\right). \label{exact}
\end{equation}
For $R\gg r^*$ we expect $u\ll P$ and drop $u/P$ in the second equation; the size of the error is found below. Then $u=r^*Q'$, and the first equation reads $u'=-1+QQ'/P$. Integrating from the wall,
\begin{equation}
r^*Q'=u_0-s+\frac{Q^2}{2P}. \label{riccati}
\end{equation}
This Riccati equation becomes linear with $Q=-2Pr^*y'/y$. The two sides are
\begin{align}
r^*Q'&=-2Pr^{*2}\left(\frac{y''}{y}-\frac{y'^2}{y^2}\right),\\
u_0-s+\frac{Q^2}{2P}&=u_0-s+2Pr^{*2}\,\frac{y'^2}{y^2}.
\end{align}
The squared terms cancel, leaving
\begin{equation}
y''=\frac{s-u_0}{\ell^3}\,y,\qquad \ell=(2Pr^{*2})^{1/3}.
\end{equation}
With $z=(s-u_0)/\ell$ this is Airy's equation $d^2y/dz^2=zy$.

The arm far away selects the solution. Any admixture of the growing function $\mathrm{Bi}$ gives $y'/y>0$ at large $s$, hence $Q<0$, which is not the outgoing arm. For $y=\mathrm{Ai}(z)$, $d\ln y/dz\to-\sqrt z$ and
\begin{equation}
Q\to\frac{2Pr^*}{\ell}\sqrt{\frac s\ell}=\sqrt{2Ps},
\end{equation}
which is the involute relation with radius $P$. The condition $Q(0)=0$ now requires $\mathrm{Ai}'(-u_0/\ell)=0$. The zero nearest the origin must be taken: the zeros of $\mathrm{Ai}$ and $\mathrm{Ai}'$ interlace, and any later choice puts a zero of $y$, and so an infinite $Q$, on the step. Therefore
\begin{equation}
P-R=a\ell=a(2Pr^{*2})^{1/3},\qquad \mathrm{Ai}'(-a)=0,\quad a=1.0188. \label{shift}
\end{equation}

\subsection*{Size of the error}

Scale \eqref{exact} with $s=\ell\sigma$, $u=\ell U$ and $Q=(2Pr^*/\ell)W$. The only parameter left is $\delta=\ell/P$:
\begin{equation}
U_\sigma=-1+2UW,\qquad W_\sigma=U(1-\delta U).
\end{equation}
Insert $U=W_\sigma+\delta U^2$ into the first equation and integrate:
\begin{equation}
W_\sigma=U(0)-\sigma+W^2+\delta F,\qquad
F=2\int_0^\sigma WU^2\,d\sigma'-U^2 .
\end{equation}
Write $U(0)=a+\delta b$ and $W=W_0+\delta W_1$, where $W_0=-y_\sigma/y$ and $y=\mathrm{Ai}(\sigma-a)$. At first order, with $F$ evaluated on the leading solution,
\begin{equation}
W_{1,\sigma}-2W_0W_1=b+F\quad\Longrightarrow\quad (y^2W_1)_\sigma=y^2(b+F).
\end{equation}
Since $W_1(0)=0$ and $W_1$ must not grow like $1/y^2$, the integral of $y^2(b+F)$ over all $\sigma>0$ vanishes. It converges because $\mathrm{Ai}^2$ decays faster than any power, so $b$ is a finite number. The correction to $P-R$ is then of order $\ell\delta=\ell^2/P$, or $(r^*/R)^{4/3}$ relative to $R$. Replacing $P$ by $R$ inside the cube root of \eqref{shift} costs the same order. The far spacing is
\begin{equation}
\boxed{\;2\pi P=2\pi R\left[1+1.2836\left(\frac{r^*}{R}\right)^{2/3}
+O\!\left(\left(\frac{r^*}{R}\right)^{4/3}\right)\right]\;} \label{result}
\end{equation}
with $1.2836=2^{1/3}a$. The spacing does approach $2\pi R$, but slowly: a leading excess below 1\% needs $R/r^*>128.36^{3/2}\approx1454$.

\subsection*{Tests against the full equations}

The steady spiral was integrated inward from afar without the Airy approximation. The ratio of the far spacing to $2\pi R$ is
\begin{center}
\begin{tabular}{rcc}
$R/r^*$ & full & Eq.~\eqref{result}, leading excess\\
10 & 1.3265 & 1.2765\\
100 & 1.0617 & 1.0596\\
1000 & 1.01294 & 1.01284
\end{tabular}
\end{center}
Between $R/r^*=10^3$ and $10^4$ the difference falls with the power 1.335 of $r^*/R$, as the order $4/3$ requires. At $R/r^*=10$ the formula already misses 5\% of $2\pi R$; for still smaller cores the layer is no longer thin and the expansion loses its basis. Inside the layer, at $P/r^*=10^5$, the full value of $r^*\kappa$ at the wall is $5.959\times10^{-4}$ and the Airy value is $5.958\times10^{-4}$. The divergence of the involute is gone.

Steady rotation was assumed so far. A step that starts straight and radial was therefore followed in time under \eqref{law} for $R/r^*=78.33$. It settled to $\omega P/v_0=1.00001$, with $P$ taken from the steady calculation. This shows attraction for that starting shape; other shapes were not tried.

\section{Numbers for a micropipe in silicon carbide}

Take rough values for growth from the vapour at $T=2500$~K: $R=500$~nm, side-surface energy $\gamma=1$~J/m$^2=6.24$~eV/nm$^2$, volume per Si--C pair $\Omega=0.021$~nm$^3$, supersaturation $0.10$ and straight-step speed $v_0=20$~$\mu$m/s. The Burgers vector $b=15$~nm is shared by 15 equally spaced steps, each 1~nm high.

The driving force per pair is $\Delta\mu=k_BT\ln1.1=0.2154\times0.0953=0.0205$~eV. A step of height $h$ and curvature radius $\rho$ pays the edge energy $\gamma h/\rho$ per unit area gained, and one pair covers the area $\Omega/h$. The cost per pair is $\gamma\Omega/\rho$, which equals $\Delta\mu$ at
\begin{equation}
r^*=\frac{\gamma\Omega}{\Delta\mu}=\frac{6.24\times0.021}{0.0205}\ \text{nm}\approx6.4\ \text{nm},
\qquad \frac{R}{r^*}\approx78 .
\end{equation}
The leading excess is $1.2836\times78.33^{-2/3}=7.0\%$, which turns $2\pi R=3142$~nm into 3362~nm. The full equations give 3371~nm, or $3.37$~$\mu$m, with $P=537$~nm. The layer length is $\ell=35$~nm, and the curvature radius at the wall is 94~nm. The radial gaps between turns of one step are 3651, 3383 and 3375~nm, descending toward $2\pi P$.

The rotation rate is $\omega=v_0/P=20000/536.6=37.3$~rad/s, against $v_0/R=40$~rad/s without curvature. Each turn adds the height $b$, so the growth rate is
\begin{equation}
\frac{b\,\omega}{2\pi}=\frac{15\times37.27}{2\pi}=89\ \text{nm/s}=0.32\ \text{mm/h}.
\end{equation}

The chosen $R$ can be compared with the equilibrium radius at zero supersaturation. Opening the core costs the surface energy $2\pi R\gamma$ per unit length and removes elastic energy; outside the core $(Gb^2/4\pi)\ln(L/R)$ remains, $L$ being an outer cutoff. Setting the derivative of the sum to zero gives $R=Gb^2/(8\pi^2\gamma)$, Frank's radius, which is 484~nm for a shear modulus $G=170$~GPa. Call this value $R_F$. It leaves out the driving force. If the wall sees the same supersaturation as the terraces, the empty core also costs $\pi R^2\Delta\mu/\Omega$ per unit length, and the condition becomes $1+R/r^*=R_F/R$. For the inputs above this gives $R\approx52$~nm; Frank's value is recovered only for $R_F\ll r^*$, outside the regime treated here. The radius of 500~nm is therefore an input: it presumes a pipe whose wall is shielded from the supersaturation or is kept open kinetically. Only for such cores, with $R=R_F\gg r^*$, does the leading growth rate $bv_0/(2\pi R)$ equal $4\pi\gamma v_0/(Gb)$ and fall with increasing Burgers vector. For a wall exposed to the supersaturation, $R\approx\sqrt{r^*R_F}$ is proportional to $b$, so $b/R$ does not depend on $b$; the strain at the wall is then as large as the driving force and \eqref{result} does not apply.

\section{What the model leaves out}

\textit{Neighbouring steps.} They are $2\pi P/15=225$~nm apart far from the core and $2\pi R/15=209$~nm apart at the wall. Adatoms diffusing over a length $x_s$, with no excess left at either edge of a terrace of width $d$, supply a straight step at $\tanh(d/2x_s)$ times the isolated rate. For a rough $x_s=20$~nm the loss is below $0.01\%$ at either distance.

\textit{Strain.} The elastic energy density $Gb^2/(8\pi^2r^2)$ takes 1.2\% of the driving force at the wall and less farther out.

\textit{Linear curvature law.} If the equilibrium adatom density grows as $\exp(\gamma\Omega\kappa/k_BT)$, a weakly curved step responds with $\gamma\Omega/(0.10\,k_BT)$ in place of $r^*$. This lowers the spacing by 0.2\% of $2\pi R$.

\textit{Hexagonal steps.} Suppose the steps are fully faceted, with speed $v_0$ along six facet normals, and ignore both edge energy and the right-angle condition. A displacement at angle $\beta\le30^\circ$ from the nearest normal then takes a time proportional to $\cos\beta/v_0$. Following the wall, one turn takes $12R\sin30^\circ/v_0=6R/v_0$. The spacing along a facet normal is $6R=3000$~nm, 4.5\% below $2\pi R$.

\textit{Wall energy.} When the end of the step advances by $dl$, the new layer exposes a strip of wall of area $h\,dl$. The model counts this strip as free, although the estimate of Frank's radius charges $\gamma$ per unit area for it. If it is charged, a force $\gamma h$ holds the end back. The line tension of the step is also $\gamma h$, so the two balance only when the step leaves the wall along a tangent. Then $p=0$ and $Q=-R$ at the wall, instead of $p=R$ and $Q=0$. In the layer variable this is $W(0)\approx-\ell/(2r^*)$, which tends to $-\infty$ for $R\gg r^*$. Since $W=-y_\sigma/y$, the condition at the wall becomes $\mathrm{Ai}(-u_0/\ell)=0$ to leading order, with $u_0=P-R$; the sharp bend at the end has a size of order $r^*$, small compared with $\ell$. The power $2/3$ in \eqref{result} stays, but $a=1.0188$ is replaced by $2.338$, so the leading correction more than doubles. The bend lowers $P-R$ by a few $r^*$, so the next term is of relative order $r^*/R$, not $(r^*/R)^{4/3}$. At $R/r^*\approx78$ the bend is not yet negligible, and no spacing is quoted for this case.

\textit{Absorbing wall.} Let the wall hold the adatom density at its equilibrium value, so that the excess vanishes there. As a simple estimate, give the step the driving term $v_0[1-e^{-(r-R)/x_s}]$, which follows the excess on a terrace without steps, and leave the curvature term unchanged. The diffusion flux into a step that ends on such a wall recovers faster with distance from the wall, so this estimate overstates the starvation. Following this step in time gives a spacing of 3915~nm, 16\% above the 3371~nm of the passive wall. The end is starved, and the rotation is led from a larger circle. At the point of the step farthest ahead in angle, the step is radial and $\kappa\ge0$, so $\omega$ cannot exceed the largest value of $v_0[1-e^{-(r-R)/x_s}]/r$. This gives a lower bound of 3692~nm on the spacing in this model. A wall that swallowed every adatom would hold the density itself at zero. Close to the wall the step would then lose adatoms and retreat; no spacing is quoted for this case.

Micropipes in silicon carbide are hollow-core screw dislocations of this kind. The temperature and growth rate above are of the usual order for sublimation growth, while $b=15$~nm belongs to a large pipe. Real steps on the basal face are often hexagonal and often bunched, and how strongly the pipe wall absorbs adatoms is uncertain. Of the effects sized for this pipe, absorption at the wall can move the spacing most, by more than the curvature correction itself. For these inputs, with the pipe radius held at 500~nm, and for a wall that does not pull the adatom density below equilibrium, a spacing between about 3 and 4~$\mu$m is as much as the model supports. The numerical output gives the individual values.

\section*{Calculated quantities}
\begin{verbatim}
a, with Ai'(-a)=0: 1.01879; coefficient 2^(1/3) a: 1.2836
Involute normal gap / R: 6.28319; 2 pi = 6.28319
Involute radial gaps / R, turns 1-3: 6.7897 6.3120 6.2941
R/r*, spacing/(2 pi R) full, first-order formula, scaled remainder
        10  1.326529  1.276543  1.077
       100  1.061742  1.059579  1.004
      1000  1.012935  1.012836  0.988
     10000  1.002770  1.002765  0.984
    100000  1.000596  1.000596  0.984
Order of remainder in r*/R (R/r* = 1e3 to 1e4): 1.3348
Wall layer, P/r* = 1e5: s/l, kappa r* full, kappa r* Airy
  0  5.9589e-04  5.9579e-04
  1  3.1335e-04  3.1330e-04
  2  2.2552e-04  2.2548e-04
  4  1.5643e-04  1.5641e-04
SiC micropipe example, rough inputs:
  T = 2500 K, side energy = 1.0 J/m^2
  pair volume = 0.021 nm^3, supersaturation = 0.10
  R = 500 nm, b = 15 nm, steps = 15
  v0 = 20 um/s, diffusion length = 20 nm
  shear modulus = 170 GPa
kT = 0.2154 eV; driving force = 0.02053 eV per pair
side energy = 6.2415 eV/nm^2
r* = 6.383 nm; R/r* = 78.33
2 pi R = 3141.6 nm
First-order spacing = 3361.9 nm
Full spacing 2 pi P = 3371.3 nm = 3.371 um; P = 536.6 nm
Excess over 2 pi R: full 7.31 %, first order 7.01 %
Full spiral radial gaps, turns 1-3 (nm): 3651.0 3383.1 3374.9
Layer length l = 35.2 nm; curvature radius at wall = 93.7 nm
Neighbouring-step distance = 224.8 nm
omega = 37.27 rad/s; v0/R = 40.00 rad/s
Growth rate = 89.0 nm/s = 0.320 mm/h
Time-dependent run: omega P/v0 = 1.00001
Neglected effects:
  speed loss by diffusion overlap = 0.003 %
  equilibrium (Frank) core radius = 484 nm
  strain energy at wall = 2.54e-04 eV per pair = 1.24 % of driving force
  linearized Gibbs-Thomson: spacing shift = -0.22 % of 2 pi R
  hexagonal limit: spacing = 6.0000 R = 3000 nm, -4.51 % from 2 pi R
  absorbing wall, worst case: spacing rises by 16.1 % to 3915 nm
  same without capillarity: spacing = 3692 nm
\end{verbatim}
